# Spin continuity equation with torque: limits and scaling

## Premises and statement

Electrons of mass $m$ and charge $-e$ are described by a two-component fermion field with $\{\psi_\mu(\mathbf r),\psi_\nu^\dagger(\mathbf r')\}=\delta_{\mu\nu}\delta(\mathbf r-\mathbf r')$. In $d$ dimensions the Hamiltonian is $H=\int\psi^\dagger h\psi\,d^dr$, with

$$h=\frac{\pi_j\pi_j}{2m}+V+\frac{\hbar}{2}\boldsymbol\Omega\cdot\boldsymbol\sigma,\qquad \boldsymbol\Omega=\boldsymbol\omega+\frac{1}{2m}\{\boldsymbol\kappa_j,\pi_j\}.\tag{1}$$

Here $\pi_j=-i\hbar\partial_j+eA_j$, a repeated spatial index $j$ is summed, $V$ is a real scalar potential and $\boldsymbol\sigma$ holds the Pauli matrices. The precession vector $\boldsymbol\Omega$ is at most linear in momentum, and the real vectors $\boldsymbol\kappa_j(\mathbf r)$ describe the spin–orbit coupling. The Zeeman part is $\boldsymbol\omega=g\mu_B\mathbf B/\hbar$ with $g>0$ and $\mu_B>0$. For operators, $\mathrm{Re}\,X=(X+X^\dagger)/2$ and $\mathrm{Im}\,X=(X-X^\dagger)/2i$.

The velocity is $v_j=(i/\hbar)[h,r_j]=\Pi_j/m$, where $\Pi_j=\pi_j+(\hbar/2)\boldsymbol\kappa_j\cdot\boldsymbol\sigma$. Spin density, spin current and torque density are defined by

$$\mathbf s=\frac\hbar2\psi^\dagger\boldsymbol\sigma\psi,\qquad \mathbf J_j=\frac\hbar4\mathrm{Re}\,\psi^\dagger\{\boldsymbol\sigma,v_j\}\psi,\qquad \mathbf N=\frac\hbar2\mathrm{Re}\,\psi^\dagger(\boldsymbol\Omega\times\boldsymbol\sigma)\psi .$$

**Continuity equation.** These densities obey

$$\partial_t\mathbf s+\partial_j\mathbf J_j=\mathbf N=\frac{g\mu_B}{\hbar}\mathbf B\times\mathbf s+\boldsymbol\kappa_j\times\mathbf J_j.\tag{2}$$

**Covariant form.** With $D_t=\partial_t-\boldsymbol\omega\times$ and $D_j=\partial_j-\boldsymbol\kappa_j\times$, equation (2) becomes

$$D_t\mathbf s+D_j\mathbf J_j=0.\tag{3}$$

This law keeps its form under local SU(2) rotations of the field, with $\boldsymbol\omega$ and $\boldsymbol\kappa_j$ as gauge potentials.

## Dimensional analysis

The density $\mathbf s$ is an action per $d$-dimensional volume, $\mathbf J_j$ is that times a velocity, and $\mathbf N$ is that times a rate. The coefficients in (3) are therefore a rate, $\boldsymbol\omega$, and inverse lengths, $\boldsymbol\kappa_j$.

The limits are worked out for a sheet of zero thickness at $z=0$, with uniform $V$ and a uniform field $B>0$ along $x$. The vector potential $\mathbf A=-Bz\,\mathbf e_y$ vanishes on the sheet. The spin–orbit term is of Rashba form, $\alpha(k_y\sigma_x-k_x\sigma_y)$ with constant $\alpha>0$, so that

$$\boldsymbol\kappa_x=-\frac{\mathbf e_y}{\ell},\qquad\boldsymbol\kappa_y=\frac{\mathbf e_x}{\ell},\qquad\ell=\frac{\hbar^2}{2m\alpha}.$$

On the ring of wave vectors $k(\cos\theta,\sin\theta)$ the precession vector is

$$\boldsymbol\Omega=(\omega_L+\Omega_{so}\sin\theta,\;-\Omega_{so}\cos\theta,\;0),\qquad\omega_L=\frac{g\mu_BB}{\hbar},\qquad\Omega_{so}=\frac{2\alpha k}{\hbar}=\frac{v_0}{\ell},$$

where $v_0=\hbar k/m$. Collisions enter as a further premise: at a rate $1/\tau$ they randomise $\theta$ and leave $k$ and the spin unchanged. The spin $\mathbf S(\theta,t)$ of a spatially uniform population on the ring then obeys

$$\partial_t\mathbf S=\boldsymbol\Omega\times\mathbf S-\frac{\mathbf S-\bar{\mathbf S}}{\tau},\tag{4}$$

where a bar, or $\langle\cdot\rangle$, denotes the average over $\theta$.

The three rates in (4) form two independent dimensionless groups. We use

$$a=\omega_L\tau,\qquad b=\Omega_{so}\tau=\frac{v_0\tau}{\ell},\qquad\eta=\frac ba=\frac{\Omega_{so}}{\omega_L}.$$

Every time scale of (4) is $\tau$ times a function of $a$ and $b$. Multiplying $B$, $\alpha k$ and $1/\tau$ by a common factor divides each time scale by that factor. A region of size $L$ adds the group $L/\ell$.

## Limits and crossovers

### Zeeman against spin–orbit torque, without collisions

For $1/\tau=0$ the mean precession rate is $\langle|\boldsymbol\Omega|\rangle=\omega_Lf(\eta)$, with

$$f=1+\frac{\eta^2}{4}+\frac{\eta^4}{64}+O(\eta^6)\quad(\eta\to0),\qquad f=\eta+\frac{1}{4\eta}+O(\eta^{-3})\quad(\eta\to\infty).\tag{5}$$

The leading terms cross at $\eta=1$, where $f=4/\pi$. If all spins start along $\mathbf B$, the fraction of $\bar S_x$ that survives in the time average is

$$P=1-\frac{\eta^2}{2}\quad(\eta\le1),\qquad P=\frac12\quad(\eta\ge1).\tag{6}$$

The crossover is a kink at $\eta=1$, the value at which $\boldsymbol\Omega$ vanishes at one point of the ring.

### Lifetime along the field

For the isotropic initial state $\mathbf S=S_0\mathbf e_x$, define the integrated lifetime $T_1=\lim_{\gamma\to0^+}\int_0^\infty e^{-\gamma t}\bar S_x\,dt/S_0$. For $a\ge0$ and $b>0$, equation (4) gives

$$\frac{T_1}{\tau}=\frac{1+a^2+R}{b^2},\qquad R=\sqrt{[1+(a-b)^2][1+(a+b)^2]}.\tag{7}$$

| Limit | Held fixed | $T_1/\tau$ |
|---|---|---|
| $b\to0$ | $a$ | $\dfrac{2(1+a^2)}{b^2}+\dfrac{1-a^2}{1+a^2}+O(b^2)$ |
| $b\to\infty$ | $a$ | $1+\dfrac{2}{b^2}+O(b^{-4})$ |
| $a\to0$ | $b$ | $1+\dfrac2{b^2}+\dfrac{2a^2}{b^2(1+b^2)}+O(a^4)$ |
| $a\to\infty$ | $b$ | $\dfrac{2a^2}{b^2}+\dfrac2{b^2}-1+O(a^{-2})$ |
| $\tau\to0$ | $\eta$ | $\dfrac2{b^2}+1+\dfrac2{\eta^2}+O(b^2)$ |
| $\tau\to\infty$ | $\eta<1$ | $\dfrac2{\eta^2}-1+\dfrac{2}{b^2(1-\eta^2)}+O(b^{-4})$ |
| $\tau\to\infty$ | $\eta=1$ | $1+\dfrac2b+O(b^{-2})$ |
| $\tau\to\infty$ | $\eta>1$ | $1+\dfrac{2\eta^2}{b^2(\eta^2-1)}+O(b^{-4})$ |

The lifetime rises monotonically with $B$ and reaches twice its zero-field value at $a=a_2$, where

$$a_2^2=\frac{(2+b^2)(4+3b^2)}{2(4+b^2)}.\tag{8}$$

This crossover tends to $\omega_L=1/\tau$ for $b\to0$ and to $\omega_L=\sqrt{3/2}\,\Omega_{so}$ for $b\to\infty$.

At fixed $\omega_L$ and $\Omega_{so}$, frequent collisions give $T_1\simeq2/(\Omega_{so}^2\tau)$ and rare collisions give $T_1\propto\tau$. A minimum lies between the two regimes. For small $\eta$ it is located at

$$\omega_L\tau=1+\frac{\eta^2}{4}+O(\eta^4),\qquad\omega_LT_1=\frac4{\eta^2}+O(\eta^2).\tag{9}$$

### Precession about the field

For $b\to0$ at fixed $a>0$, the combination $\bar S_y+i\bar S_z$ has a mode proportional to $\exp(i\omega't-t/T_2)$, with

$$\frac{\tau}{T_2}=\frac{b^2}{4}\left(2+\frac1{1+a^2}\right)+O(b^4),\qquad\frac{\omega'}{\omega_L}=1+\frac{b^2}{4(1+a^2)}+O(b^4).\tag{10}$$

The terms of order $b^2$ cross over at $a=1$. For small $a$ the damping is $\tau/T_2\simeq(b^2/4)(3-a^2)$ and the relative frequency shift is $(b^2/4)(1-a^2)$. For large $a$ they are $(b^2/4)(2+a^{-2})$ and $(\eta^2/4)(1-a^{-2})$, and the shift joins the leading correction in (5). To leading order in $b$, equations (7) and (10) give $T_1/T_2=3/2+a^2$.

### Size of the region

A spinor carried around a square of side $L$, with edges along $x$ and $y$, under the transport rule $\Pi_j\psi=0$ along each edge is rotated through the angle

$$\Phi=4\arcsin\!\left(\sin^2\frac{L}{2\ell}\right)=\frac{L^2}{\ell^2}-\frac{L^4}{12\ell^4}+O\!\left(\frac{L^6}{\ell^6}\right),\tag{11}$$

taken between $0$ and $2\pi$. For $L\ll\ell$ the rotation along one edge is of first order in $L/\ell$, while the gauge-invariant rotation around the loop is of second order. The angle first reaches one radian at $L_1=2\ell\arcsin\sqrt{\sin(1/4)}$. At larger $L$ it oscillates with period $2\pi\ell$.

## Numbers for a model silicon channel

The channel is modelled by one isotropic parabolic band in a field of 1 T. Its assumed parameters are $g=2$, $m=0.2\,m_e$, $\alpha=0.05$ meV nm, $k=0.2$ nm⁻¹ and $\tau=2$ ps. All results below are those of this model.

| Quantity | Value |
|---|---|
| Zeeman splitting $\hbar\omega_L$ | 0.116 meV |
| Larmor frequency $\omega_L/2\pi$ | 28.0 GHz |
| Spin–orbit frequency $\Omega_{so}/2\pi$ | 4.84 GHz |
| Spin–orbit length $\ell$ | 3.81 µm |
| Mean free path $v_0\tau$ | 232 nm |
| $a$ | 0.352 |
| $b$ | 0.0608 |
| $\eta$ | 0.173 |
| $T_1$ from (7) | 1.22 ns |
| $T_2$ from (10) | 0.750 ns |
| $\omega'/\omega_L-1$ from (10) | 8.22 × 10⁻⁴ |

The rates are ordered as $\Omega_{so}<\omega_L<1/\tau$. The transverse spin makes 21.0 turns within $T_2$. Without collisions, (5) would put the mean precession rate 0.748 % above $\omega_L$, and (6) would give $P=0.985$.

The crossover $\eta=1$ lies at 0.173 T and the doubling field from (8) at 2.85 T, so the applied field lies between them. It raises $T_1$ from its zero-field value of 1.09 ns by a factor of 1.12. When $\tau$ is varied, (9) places the shortest lifetime, 0.762 ns, at $\tau=5.73$ ps. The size crossover is $L_1=3.97$ µm, and a square of side 100 nm has $\Phi=6.89 \times 10^{-4}$ rad.

## Proofs

### Equations (2) and (3)

The anticommutation relations turn the Heisenberg equation into $i\hbar\,\partial_t\psi=h\psi$, so $\partial_t\mathbf s=\mathrm{Im}\,\psi^\dagger\boldsymbol\sigma h\psi$. Completing the square in (1) gives

$$h=\frac{\Pi_j\Pi_j}{2m}+W+\frac\hbar2\boldsymbol\omega\cdot\boldsymbol\sigma,\qquad W=V-\frac{\hbar^2}{8m}\boldsymbol\kappa_j\cdot\boldsymbol\kappa_j .$$

The scalar $W$ contributes no imaginary part. For an ordinary vector $\mathbf c$,

$$[\boldsymbol\sigma,\mathbf c\cdot\boldsymbol\sigma]=2i\,\mathbf c\times\boldsymbol\sigma,\tag{12}$$

so the Zeeman term contributes $\boldsymbol\omega\times\mathbf s$. The product rule and (12) give, for two spinor fields $\phi$ and $\chi$,

$$\phi^\dagger\boldsymbol\sigma\,\Pi_j\chi-(\Pi_j\phi)^\dagger\boldsymbol\sigma\chi=-i\hbar D_j(\phi^\dagger\boldsymbol\sigma\chi).$$

Set $\phi=\psi$ and $\chi=\Pi_j\psi$ and sum over $j$. The term $(\Pi_j\psi)^\dagger\boldsymbol\sigma\,\Pi_j\psi$ is Hermitian, so the kinetic contribution to $\partial_t\mathbf s$ is $-D_j[(\hbar/2)\mathrm{Re}\,\psi^\dagger\boldsymbol\sigma v_j\psi]$. The bracket equals $\mathbf J_j$, because $[\boldsymbol\sigma,v_j]$ is an anti-Hermitian matrix without derivatives and drops out of the real part. This proves (3).

To identify the torque, write

$$\mathbf J_j=\frac{\hbar}{2m}\mathrm{Re}\,\psi^\dagger\boldsymbol\sigma\pi_j\psi+\frac{\hbar^2}{4m}\boldsymbol\kappa_j\psi^\dagger\psi,\qquad\boldsymbol\Omega=\boldsymbol\omega+\frac{\boldsymbol\kappa_j\pi_j}{m}-\frac{i\hbar}{2m}\partial_j\boldsymbol\kappa_j .$$

The last term of $\boldsymbol\Omega$ drops out of the real part in $\mathbf N$, and the last term of $\mathbf J_j$ drops out of $\boldsymbol\kappa_j\times\mathbf J_j$. Hence $\mathbf N=\boldsymbol\omega\times\mathbf s+\boldsymbol\kappa_j\times\mathbf J_j$, which proves (2).

Under $\psi\to U\psi$ with $U(\mathbf r,t)$ in SU(2), hold $W$ fixed and let

$$\boldsymbol\kappa_j\cdot\boldsymbol\sigma\to U\boldsymbol\kappa_j\cdot\boldsymbol\sigma\,U^\dagger+2i(\partial_jU)U^\dagger,\qquad\boldsymbol\omega\cdot\boldsymbol\sigma\to U\boldsymbol\omega\cdot\boldsymbol\sigma\,U^\dagger+2i(\partial_tU)U^\dagger .$$

Then $\Pi_j\to U\Pi_jU^\dagger$ and the field equation keeps its form. The vectors $\mathbf s$ and $\mathbf J_j$ undergo the same local rotation and satisfy (3) with the new potentials.

### Equations (5) and (6)

With uniform coefficients $H$ is diagonal in the wave vector, and (12) gives $\partial_t\mathbf S=\boldsymbol\Omega\times\mathbf S$ for each mode. Put $\varphi=\theta-\pi/2$, so that $|\boldsymbol\Omega|/\omega_L=(1+\eta e^{i\varphi})^{1/2}(1+\eta e^{-i\varphi})^{1/2}$. Multiplying the two binomial series and averaging gives $f=\sum_n\binom{1/2}{n}^2\eta^{2n}$ for $\eta<1$. The symmetry of $|\boldsymbol\Omega|$ in $\omega_L$ and $\Omega_{so}$ gives $f(\eta)=\eta f(1/\eta)$, which completes (5). At $\eta=1$, $f=\langle2|\cos(\varphi/2)|\rangle=4/\pi$.

The time average keeps the projection of each spin on its own axis, so $P=1-\langle\Omega_y^2/|\boldsymbol\Omega|^2\rangle$. Polynomial division in $\sin\theta$, together with $\langle(G+Q\sin\theta)^{-1}\rangle=(G^2-Q^2)^{-1/2}$ for $G>|Q|$, yields

$$\left\langle\frac{\cos^2\theta}{G+Q\sin\theta}\right\rangle=\frac1{G+\sqrt{G^2-Q^2}},\tag{13}$$

which extends by continuity to $G=|Q|$. With $G=1+\eta^2$ and $Q=2\eta$ the root is $|1-\eta^2|$, and (6) follows.

### Equations (7) to (9)

By (4), $\partial_t\langle|\mathbf S|^2\rangle=-2\langle|\mathbf S-\bar{\mathbf S}|^2\rangle/\tau\le0$, so $\mathbf u=\int_0^\infty e^{-\gamma t}\mathbf S\,dt$ exists for $\gamma>0$. Its linear equation has coefficients continuous in $\gamma$, and at $\gamma=0$ reads

$$\mathbf u-\tau\boldsymbol\Omega\times\mathbf u=\mathbf w,\qquad\mathbf w=\bar{\mathbf u}+\tau S_0\mathbf e_x .$$

Inversion gives

$$\mathbf u=\frac{\mathbf w+\tau\boldsymbol\Omega\times\mathbf w+\tau^2\boldsymbol\Omega(\boldsymbol\Omega\cdot\mathbf w)}{1+\tau^2|\boldsymbol\Omega|^2}.$$

Terms odd in $\Omega_y$ cancel under $\theta\to\pi-\theta$. The average of the $x$ component is therefore $\bar u_x=(1-\epsilon)w_x$, where (13) gives

$$\epsilon=\left\langle\frac{b^2\cos^2\theta}{1+a^2+b^2+2ab\sin\theta}\right\rangle=\frac{b^2}{1+a^2+b^2+R}.$$

Thus $T_1=\bar u_x/S_0=\tau(1/\epsilon-1)$, which is (7). The table follows from the binomial expansion of the square root of

$$\begin{aligned}R^2&=(1+a^2)^2+2b^2(1-a^2)+b^4\\&=(1+b^2)^2+2a^2(1-b^2)+a^4\\&=(a^2-b^2)^2+2(a^2+b^2)+1,\end{aligned}$$

using the first line for the limits in $b$, the second for those in $a$ and the third for those in $\tau$.

Since $R^2=(1+a^2-b^2)^2+4b^2$, the derivative $\partial(a^2+R)/\partial(a^2)=1+(1+a^2-b^2)/R$ is positive, and $T_1$ rises with $B$. Doubling requires $R=3+2b^2-a^2$, and squaring gives (8).

With $b=\eta a$, the first row of the table becomes

$$\omega_LT_1=\frac{2}{\eta^2}\left(a+\frac1a\right)+\frac{a(1-a^2)}{1+a^2}+O(\eta^2).$$

At $a=1+\delta$ the condition for a minimum is $4\delta/\eta^2-1=0$ to leading order, which gives (9).

### Equation (10)

For $S_\pm=S_y\pm iS_z$, equation (4) gives

$$\partial_tS_+=i\Omega_xS_+-i\Omega_yS_x-\frac{S_+-\bar S_+}{\tau},\qquad\partial_tS_x=\Omega_y\frac{S_+-S_-}{2i}-\frac{S_x-\bar S_x}{\tau}.$$

Seek a complex mode proportional to $e^{\lambda t}$, treating $S_+$ and $S_-$ as independent amplitudes. At $b=0$ and $a>0$, an isotropic $S_+$ is a mode with the simple eigenvalue $\lambda=i\omega_L$. To first order in $b$ it acquires the anisotropic parts

$$\delta S_+=ib\sin\theta\,\bar S_+,\qquad\delta S_x=-\frac{b\cos\theta}{2i(1+ia)}\bar S_+ .$$

Inserting these in the average of the equation for $S_+$ gives

$$\lambda\tau=ia-\frac{b^2}{2}-\frac{b^2}{4(1+ia)}+O(b^4).$$

Odd orders vanish because $\theta\to\theta+\pi$ reverses the sign of $b$. The real and imaginary parts are (10).

### Equation (11)

Transport along the edges is given by $U_x=C+iZ\sigma_y$ and $U_y=C-iZ\sigma_x$, with $C=\cos(L/2\ell)$ and $Z=\sin(L/2\ell)$. Their product is $U_yU_x=C^2+iCZ(\sigma_y-\sigma_x)+iZ^2\sigma_z$, and $U_xU_y$ has the opposite sign in the last term. The loop matrix $(U_xU_y)^\dagger U_yU_x$ therefore has the half trace

$$\cos\frac\Phi2=C^4+2C^2Z^2-Z^4=1-2Z^4 .$$

Hence $\sin(\Phi/4)=Z^2$, which is (11). A single-valued SU(2) rotation conjugates the loop matrix and preserves its trace. No such rotation can remove both $\boldsymbol\kappa_x$ and $\boldsymbol\kappa_y$ from a region that contains a square with $\Phi\ne0$.